\section*{Diffuse mismatch model: limits and scaling for Al/Si}

\subsection*{1. Premises and conventions}

Side 1 is Al, side 2 is Si. $G=\lim_{\Delta T\to0} q/\Delta T$ is the conductance per unit area, with $q$ the net heat flux from 1 to 2 and $\Delta T=T_1-T_2$. Phonons arriving from side $i$ have the Bose--Einstein occupation $n(\omega,T_i)$. Phonons carry all the heat, and scattering at the interface is elastic.

$M_i(\omega)$ is the number of modes per unit area that carry phonons of frequency $\omega$ towards the interface. For an isotropic branch with density of states $D$ and group velocity $v$, averaging $v\cos\theta$ over the forward hemisphere gives the one-sided flux $Dv/4$ per unit $\omega$. With $D=k^2/(2\pi^2v)$ the velocity cancels:
\begin{equation}
M=2\pi\,\frac{Dv}{4}=\frac{k^2}{4\pi}.
\label{eq:M}
\end{equation}
For linear branches $\omega=c_{ij}k$ the sum over the three branches is
\begin{equation}
M_i=\frac{\omega^2S_i}{4\pi},\qquad S_i=\sum_j c_{ij}^{-2}.
\label{eq:S}
\end{equation}

Let $\alpha_{12}(\omega)$ be the probability that a phonon arriving from 1 leaves into 2. Two conditions fix it:
\begin{itemize}
\item Loss of memory: the side of exit does not depend on the side of origin, so $\alpha_{12}=1-\alpha_{21}$.
\item Detailed balance: at equal temperatures the flux vanishes at each $\omega$, so $M_1\alpha_{12}=M_2\alpha_{21}$.
\end{itemize}
Hence
\begin{equation}
\alpha_{12}=\frac{M_2}{M_1+M_2},\qquad
G=\int_0^\infty\frac{d\omega}{2\pi}\,\hbar\omega\,\frac{\partial n}{\partial T}\,\frac{M_1M_2}{M_1+M_2}.
\label{eq:G}
\end{equation}

\textbf{Debye form.} Keep (\ref{eq:S}) up to a cutoff $\omega_i=k_B\theta_i/\hbar$ common to the branches of side $i$, and set $M_i=0$ above it. Speeds and cutoffs are treated as independent inputs. The integrand of (\ref{eq:G}) then ends at the lower cutoff, $\theta_m=\min(\theta_1,\theta_2)$ and $\omega_m=k_B\theta_m/\hbar$. With $u=\hbar\omega/k_BT$ and $x=\theta_m/T$,
\begin{equation}
G=\frac{k_B}{8\pi^2}\left(\frac{k_BT}{\hbar}\right)^3\Sigma\,J(x),\quad
\Sigma=\frac{S_1S_2}{S_1+S_2},\quad
J(x)=\int_0^x\frac{u^4\,du}{4\sinh^2(u/2)}.
\label{eq:GJ}
\end{equation}

\subsection*{2. Dimensional analysis}

The Debye form links eight quantities: $G,k_B,\hbar,T,\omega_1,\omega_2,S_1,S_2$. Mass, length, time and temperature are independent dimensions here, which leaves four groups:
\begin{equation}
\frac{G}{k_B\omega_1^3S_1}=f\!\left(\frac{k_BT}{\hbar\omega_1},\frac{S_2}{S_1},\frac{\omega_2}{\omega_1}\right).
\end{equation}
Two limits follow without an integral.
\begin{itemize}
\item If the cutoffs drop out, the remaining rate is $k_BT/\hbar$, so $G\propto k_B(k_BT/\hbar)^3S_1$ times a function of $S_2/S_1$. This is the $T^3$ law.
\item If $\hbar$ drops out, no group can contain $T$, so $G\propto k_B\omega_1^3S_1$ times a function of the two ratios. This is a plateau.
\end{itemize}

\subsection*{3. Temperature}

\textbf{Low $T$ ($x\gg1$).} Here $J(\infty)=4\pi^4/15$, so
\begin{equation}
G_{\rm low}=\frac{\pi^2k_B^4T^3}{30\,\hbar^3}\,\frac{S_1S_2}{S_1+S_2}.
\label{eq:low}
\end{equation}
For the correction, expand $1/[4\sinh^2(u/2)]=\sum_{n\ge1}n\,e^{-nu}$. The $n=1$ term, integrated from $x$ to $\infty$, gives the leading missing part:
\begin{equation}
\frac{G}{G_{\rm low}}\simeq1-\frac{15}{4\pi^4}\,e^{-x}\left(x^4+4x^3+12x^2+24x+24\right).
\label{eq:tail}
\end{equation}

\textbf{High $T$ ($x\ll1$).} Use $u^2/[4\sinh^2(u/2)]=1-u^2/12+u^4/240-\dots$ and integrate term by term:
\begin{equation}
G=G_\infty\left[1-\frac{x^2}{20}+\frac{x^4}{560}+O(x^6)\right],\qquad
G_\infty=\frac{k_B\omega_m^3\Sigma}{24\pi^2}.
\label{eq:high}
\end{equation}

\textbf{Crossover.} The asymptotes meet where $G_{\rm low}=G_\infty$:
\begin{equation}
T_\times=\left(\frac{5}{4\pi^4}\right)^{1/3}\theta_m,\qquad
\frac{G_{\rm low}}{G_\infty}=\left(\frac{T}{T_\times}\right)^3 .
\label{eq:cross}
\end{equation}
The prefactor is 0.234, so the $T^3$ law meets the plateau well below $\theta_m$.

\textbf{Local exponent.} Differentiating (\ref{eq:GJ}),
\begin{equation}
p=\frac{d\ln G}{d\ln T}=3-\frac{x^5}{4\sinh^2(x/2)\,J(x)},
\label{eq:p}
\end{equation}
with $p\to3$ for $x\to\infty$ and $p\simeq x^2/10$ for $x\to0$. By (\ref{eq:GJ}), $d\ln G/d\ln\theta_m=3-p$: sensitivity passes from temperature to cutoff as $T$ rises.

\subsection*{4. Mode ratio}

Put $s=S_2/S_1$. Then $\Sigma=S_1s/(1+s)$, and
\begin{equation}
\Sigma=\begin{cases}S_2\,(1-s+\dots), & s\ll1,\\ S_1\,(1-1/s+\dots), & s\gg1.\end{cases}
\label{eq:s}
\end{equation}
In either limit the smaller $S$ sets $\Sigma$. The crossover is at $s=1$, where $\alpha_{12}=1/2$ and $\Sigma=S_1/2$. For any $s$,
\begin{equation}
\tfrac12\min(S_1,S_2)\le\Sigma<\min(S_1,S_2).
\end{equation}
Two identical solids therefore keep a finite boundary resistance in this model.

The sensitivities are the transmission probabilities themselves:
\begin{equation}
\frac{\partial\ln\Sigma}{\partial\ln S_1}=\alpha_{12},\qquad
\frac{\partial\ln\Sigma}{\partial\ln S_2}=\alpha_{21}.
\label{eq:sens}
\end{equation}

\subsection*{5. Speed ratio within one solid}

With one longitudinal and two transverse branches and $b=c_T/c_L$,
\begin{equation}
S=\frac{2}{c_T^2}\left(1+\frac{b^2}{2}\right).
\end{equation}
For $b\ll1$ the transverse branches dominate, with relative correction $b^2/2$. There is no regime of large $b$: an isotropic solid with bulk modulus $B>0$ has $\rho c_L^2=B+\tfrac43\rho c_T^2$, so $b^2<3/4$ and the correction stays below $3/8$.

\subsection*{6. Cutoff ratio}

Put $r=\theta_2/\theta_1$ and hold $\theta_1$, $S_1$ and $S_2$ fixed.
\begin{itemize}
\item $r>1$: $\theta_m=\theta_1$, and $G$ does not depend on $r$.
\item $r<1$: $\theta_m=r\theta_1$, and the plateau scales as $r^3$. For $r\to0$ at fixed $T$, (\ref{eq:high}) applies with leading correction $-r^2\theta_1^2/(20T^2)$.
\item The crossover is a kink at $r=1$. At low $T$ it is exponentially weak, by (\ref{eq:tail}).
\end{itemize}

\subsection*{7. Dispersion}

With curved branches, define $S_i(\omega)=4\pi M_i/\omega^2$ and expand it as $S_i(1+g_i\omega^2+\dots)$. By (\ref{eq:sens}), $\Sigma$ gains the factor $1+(\alpha_{12}g_1+\alpha_{21}g_2)\omega^2$, with the $\alpha$ taken at $\omega\to0$. The thermal average of $u^2$ with the weight in $J(\infty)$ is $20\pi^2/7$, hence
\begin{equation}
\frac{G}{G_{\rm low}}\simeq1+\frac{20\pi^2}{7}\left(\alpha_{12}g_1+\alpha_{21}g_2\right)\left(\frac{k_BT}{\hbar}\right)^2 .
\label{eq:disp}
\end{equation}
Example: isotropic branches $\omega=\omega_i\sin(k/k_{ij})$ with $0\le k\le\pi k_{ij}/2$ have $k=k_{ij}\arcsin(\omega/\omega_i)$. Equation (\ref{eq:M}) then gives $g_i=1/(3\omega_i^2)$. The correction is positive and of order $T^2$, so for $T\to0$ it outweighs the exponential term of the Debye form.

\subsection*{8. Finite temperature difference}

Let $T$ be the mean of $T_1$ and $T_2$. Since $q$ is the integral of $G$ from $T_2$ to $T_1$,
\begin{equation}
\frac{q}{G\,\Delta T}=1+\frac{G''(T)}{24\,G}\,\Delta T^2+\dots
\end{equation}
In the $T^3$ regime the correction is $+\Delta T^2/(4T^2)$. Near the plateau (\ref{eq:high}) gives $-\theta_m^2\Delta T^2/(80T^4)$ to leading order. The first correction reaches one at $\Delta T=2T$; the second correction, $-x^2\Delta T^2/(80T^2)$, carries the extra small factor $x^2$.

\subsection*{9. Numbers for Al/Si at 300 K}

\textbf{Inputs.} Each crystal is replaced by an isotropic solid with Voigt-averaged moduli
\begin{equation}
\rho c_L^2=\frac{3C_{11}+2C_{12}+4C_{44}}{5},\qquad
\rho c_T^2=\frac{C_{11}-C_{12}+3C_{44}}{5}.
\end{equation}
Compiled values of $C_{11},C_{12},C_{44}$ in GPa: Al 106.75, 60.41, 28.34 (Blaschke); Si 165.64, 63.94, 79.51 (Oses 2018). Compiled Debye temperatures, used as cutoffs: Al 428 K (Wikipedia); Si 645 K (R\aa sander 2015). The mass densities are assumed parameters of the model: 2700 kg\,m$^{-3}$ for side 1 and 2300 kg\,m$^{-3}$ for side 2. The conductances below are therefore those of the model.

\begin{center}
\begin{tabular}{lcc}
 & side 1 (Al) & side 2 (Si)\\ \hline
$c_L$ (km/s) & 6.41 & 9.05\\
$c_T$ (km/s) & 3.12 & 5.44\\
$b^2/2$ & 0.118 & 0.180\\
$S$ (s$^2$/km$^2$) & 0.230 & 0.0798
\end{tabular}
\end{center}

\textbf{Mode ratio.} $s=$ 0.347, so $\alpha_{12}=$ 0.258 and $\alpha_{21}=$ 0.742. Si has the smaller $S$, so by (\ref{eq:sens}) $\Sigma$ is more sensitive to $S_2$ than to $S_1$. The first-order form in (\ref{eq:s}) gives $\Sigma/S_2=$ 0.653, against 0.742 from the full expression. Since $S_i\propto\rho_i$ at fixed moduli, raising the assumed density of side 2 by one percent raises $G$ by 0.742 percent; for side 1 the figure is 0.258 percent.

\textbf{Cutoff.} $r=$ 1.51, so Al sets $\theta_m$, with $\omega_m=$ 56.0 ps$^{-1}$. The Si Debye temperature does not enter $G$.

\textbf{Temperature regimes.} $T_\times=$ 100 K. The leading correction in (\ref{eq:tail}) reaches one tenth at 54.5 K. The one in (\ref{eq:high}) falls to one tenth at $\theta_m/\sqrt2=$ 303 K. The setting lies just below this upper mark, on the plateau side of the crossover.

\begin{center}
\begin{tabular}{cccc}
$T$ (K) & $G/G_\infty$ & $(T/T_\times)^3$ & $1-x^2/20$\\ \hline
40 & 0.0625 & 0.0636 & −4.72\\
100 & 0.462 & 0.994 & 0.0841\\
300 & 0.905 & 26.8 & 0.898
\end{tabular}
\end{center}

\textbf{Conductance.} The plateau is $G_\infty=$ 607 MW\,m$^{-2}$K$^{-1}$. At 300 K, (\ref{eq:GJ}) gives
\begin{equation}
G=550\ \mathrm{MW\,m^{-2}\,K^{-1}},\qquad p=0.195.
\end{equation}
The $T^3$ law (\ref{eq:low}) used at this temperature would overstate $G$ by a factor of 29.6.

\subsection*{10. Crossover thickness in a device layer}

Put a Si layer of thickness $d$ in series with the interface. Premises: Fourier conduction with a thickness-independent $\kappa$, and the layer temperature at the interface equal to the $T_2$ of the arriving phonons. Then
\begin{equation}
R=\frac1G+\frac d\kappa=\frac1G\left(1+\frac{d}{\ell}\right),\qquad \ell=\frac{\kappa}{G}.
\end{equation}
For $d\ll\ell$ the interface dominates, with relative correction $d/\ell$. For $d\gg\ell$ the layer dominates, with relative correction $\ell/d$. Taking the compiled $\kappa=$ 130 W\,m$^{-1}$K$^{-1}$ (Ioffe Institute) to hold at 300 K, the model gives $\ell=$ 236 nm. At fixed $\kappa$ and $\theta_m$, $\ell$ scales as $1/\Sigma$.